# Isotropic Dilatation Centres: Zero Interaction and the Supercell Remainder: test program

```python
"""Elastic interaction of two isotropic dilatation centres.

Result under test: in an infinite isotropic linear medium
    E_int = -(P1 P2 / M) * integral(g1 g2),
which is zero for separated cores. In a periodic cell of fixed shape and
volume V it becomes +P1 P2/(M V); with a relaxed cell, P1 P2 (1/M - 1/K)/V.

Symbols: P dipole strength (dipole tensor P*identity), g normalised core
density (Gaussian of width s), K bulk modulus, mu shear modulus,
M = K + 4 mu/3, A = P/(4 pi M) strength of the field u = A r/r^3.
Internal units: eV and nm. Cubic media are given as (C11, C12, C44).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import gammainc

# ---------- inputs: rough silicon-like values and chosen parameters ----------
GPA = 1e9 * 1e-27 / const.e              # eV/nm^3 in one GPa
C_GPA = np.array([170.0, 64.0, 80.0])    # rough C11, C12, C44
P = 5.0                                  # eV, chosen
DIST = 1.0                               # nm, separation
CORE = 0.1                               # nm, Gaussian core width
EDGE = 2.0                               # nm, supercell edge
CLOSE = 0.3                              # nm, overlapping cores
ATOM_VOLUME = 0.020                      # nm^3, rough
AXIAL = 0.10                             # axial fraction of one dipole
SOFTENING = -0.5                         # relative change of mu at a defect
PERMITTIVITY = 12.0                      # rough relative permittivity
TEMPERATURE = 300.0                      # K

cubic = C_GPA * GPA
K = (cubic[0] + 2 * cubic[1]) / 3
mu = (cubic[0] - cubic[1] + 3 * cubic[2]) / 5
M = K + 4 * mu / 3
lam = K - 2 * mu / 3
nu = (3 * K - 2 * mu) / (2 * (3 * K + mu))
isotropic = np.array([M, lam, mu])
A = P / (4 * np.pi * M)
V = EDGE**3
scale = P**2 / (M * DIST**3)

# ---------- symbolic check of the outer field ----------
xyz = sp.symbols("x y z", positive=True)
amp = sp.symbols("a", positive=True)
rad = sp.sqrt(sum(q**2 for q in xyz))
field = [amp * q / rad**3 for q in xyz]
strain = sp.Matrix(3, 3, lambda i, j: (sp.diff(field[i], xyz[j])
                                       + sp.diff(field[j], xyz[i])) / 2)
assert sp.simplify(strain.trace()) == 0
square = sum(e**2 for e in strain)
assert sp.simplify(square - 6 * amp**2 / rad**6) == 0
for comp in field:
    assert sp.simplify(sum(sp.diff(comp, q, 2) for q in xyz)) == 0


# ---------- explicit pairs of opposed point forces ----------
def kelvin(x):
    """Displacement tensor of a point force in the isotropic medium."""
    r = np.linalg.norm(x)
    n = x / r
    return (((3 - 4 * nu) * np.eye(3) + np.outer(n, n))
            / (16 * np.pi * mu * (1 - nu) * r))


def force_list(strengths, arm):
    """Positions, axes and signed sizes of three opposed force pairs."""
    return [(sign * arm / 2 * np.eye(3)[i], i, sign * strengths[i] / arm)
            for i in range(3) for sign in (1, -1)]


def force_pair_energy(p1, p2, separation, arm=1e-3):
    total = 0.0
    for pos1, i, f1 in force_list(p1, arm):
        for pos2, j, f2 in force_list(p2, arm):
            total -= f1 * f2 * kelvin(separation + pos2 - pos1)[i, j]
    return total


point = np.array([0.5, -0.3, 0.7])
u_pairs = sum(f * kelvin(point - pos)[:, i]
              for pos, i, f in force_list([P] * 3, 1e-3))
u_formula = A * point / np.linalg.norm(point)**3
assert np.allclose(u_pairs, u_formula, rtol=1e-4, atol=0)

for direction in ([1, 0, 0], [1, 1, 0], [1, 2, 3]):
    sep = DIST * np.array(direction) / np.linalg.norm(direction)
    # the finite force arm leaves a remainder of order (arm/distance)^2
    assert abs(force_pair_energy([P] * 3, [P] * 3, sep)) < 1e-4 * scale

axial_dipole = P * (np.ones(3) + AXIAL * np.array([-0.5, -0.5, 1.0]))
E_axial_pairs = force_pair_energy(axial_dipole, [P] * 3,
                                  np.array([0, 0, DIST]))
E_axial = 3 * AXIAL * P * A / DIST**3
assert abs(E_axial_pairs / E_axial - 1) < 1e-3


# ---------- cross strain energy by integration over real space ----------
def overlap(d, s=CORE):
    return np.exp(-d**2 / (4 * s**2)) / (4 * np.pi * s**2)**1.5


def cross_strain_energy(d, s=CORE):
    """Net, positive and negative parts of the cross strain energy."""
    t, wt = np.polynomial.legendre.leggauss(500)
    t, wt = (t + 1) / 2, wt / 2
    c, wc = np.polynomial.legendre.leggauss(300)
    length = max(d / 2, 2 * s)
    r = (length * t / (1 - t))[:, None]
    jac = (length / (1 - t)**2 * wt)[:, None] * wc[None, :]
    weight = 2 * np.pi * r**2 * jac
    z, rho = r * c, r * np.sqrt(1 - c**2)
    parts = []
    for centre in (-d / 2, d / 2):
        dz = z - centre
        q = np.sqrt(rho**2 + dz**2)
        enclosed = gammainc(1.5, q**2 / (2 * s**2))
        g = np.exp(-q**2 / (2 * s**2)) / (2 * np.pi * s**2)**1.5
        F = A * enclosed / q**3
        G = A * 4 * np.pi * g - 3 * F
        parts.append((F, G, rho / q, dz / q))
    (F1, G1, a1, b1), (F2, G2, a2, b2) = parts
    cosine = a1 * a2 + b1 * b2
    contraction = 3 * F1 * F2 + F1 * G2 + F2 * G1 + G1 * G2 * cosine**2
    density = (lam * (3 * F1 + G1) * (3 * F2 + G2) + 2 * mu * contraction)
    cell = density * weight
    return cell.sum(), cell[cell > 0].sum(), cell[cell < 0].sum()


net_far, plus_far, minus_far = cross_strain_energy(DIST)
net_close = cross_strain_energy(CLOSE)[0]
E_close = -P**2 / M * overlap(CLOSE)
assert abs(net_close / -E_close - 1) < 1e-5
assert plus_far > 1e-2 * scale and abs(net_far) < 1e-5 * plus_far


# ---------- reciprocal space, any cubic medium ----------
def response(k, c):
    """k . Gamma(k)^-1 . k, the dilatation response for wave vector k."""
    c11, c12, c44 = c
    k2 = (k**2).sum(-1)[..., None]
    gamma = (c12 + c44) * k[..., :, None] * k[..., None, :]
    diagonal = c11 * k**2 + c44 * (k2 - k**2)
    for i in range(3):
        gamma[..., i, i] = diagonal[..., i]
    solved = np.linalg.solve(gamma, k[..., None])[..., 0]
    return (k * solved).sum(-1)


def directions(axis, c, phi):
    """Unit vectors with cosine c to the axis and azimuth phi."""
    axis = np.array(axis, float) / np.linalg.norm(axis)
    e1 = np.cross(axis, [0.3, -0.5, 0.8])
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(axis, e1)
    c, phi = np.broadcast_arrays(c, phi)
    across = np.cos(phi)[..., None] * e1 + np.sin(phi)[..., None] * e2
    return c[..., None] * axis + np.sqrt(1 - c**2)[..., None] * across


PHI = 2 * np.pi * np.arange(64) / 64


def infinite_energy(c_el, axis, d, s):
    """Gaussian centres in an infinite medium, by angular integration."""
    c, w = np.polynomial.legendre.leggauss(500)
    h = response(directions(axis, c[:, None], PHI[None, :]), c_el)
    b2 = (d * c)**2
    radial = (np.sqrt(np.pi) / (4 * s**3) * (1 - b2 / (2 * s**2))
              * np.exp(-b2 / (4 * s**2)))
    return -P**2 / (8 * np.pi**3) * (w * radial * h.mean(1)).sum() * 2 * np.pi


def point_energy(c_el, axis, d, step=1e-3):
    """Point centres: curvature of the response on the circle c = 0."""
    up, mid, down = (response(directions(axis, np.array(x), PHI), c_el)
                     for x in (step, 0.0, -step))
    curvature = (up - 2 * mid + down) / step**2
    return P**2 / (8 * np.pi**2 * d**3) * 2 * np.pi * curvature.mean()


assert abs(infinite_energy(isotropic, [1, 1, 0], CLOSE, CORE)
           / E_close - 1) < 1e-6
AXES = ([1, 0, 0], [1, 1, 0], [1, 1, 1])
E_aniso = [point_energy(cubic, ax, DIST) for ax in AXES]
for ax, value in zip(AXES, E_aniso):
    assert abs(point_energy(isotropic, ax, DIST)) < 1e-6 * scale
    s1, s2 = 0.02, 0.03
    e1 = infinite_energy(cubic, ax, DIST, s1)
    e2 = infinite_energy(cubic, ax, DIST, s2)
    limit = (e1 * s2**2 - e2 * s1**2) / (s2**2 - s1**2)
    # removing the s^2 term leaves a remainder of order (s/distance)^4
    assert abs(limit - value) < 2e-3 * max(map(abs, E_aniso))
assert max(map(abs, E_aniso)) > 1e-3 * scale

# ---------- periodic supercell of fixed shape ----------
index = np.arange(-18, 19)
waves = np.stack(np.meshgrid(index, index, index, indexing="ij"), -1)
waves = waves.reshape(-1, 3)
waves = 2 * np.pi / EDGE * waves[(waves**2).sum(1) > 0]
core_factor = np.exp(-(waves**2).sum(1) * CORE**2)
response_iso = response(waves, isotropic)
response_cub = response(waves, cubic)


def supercell_energy(h, separation):
    phase = np.cos(waves @ np.array(separation, float))
    return -P**2 / V * (h * core_factor * phase).sum()


E_fixed = P**2 / (M * V)
cell_iso, cell_cub = [], []
for ax in AXES:
    sep = np.array(ax) * EDGE / 2
    cell_iso.append(supercell_energy(response_iso, sep))
    cell_cub.append(supercell_energy(response_cub, sep))
    assert abs(cell_iso[-1] / E_fixed - 1) < 1e-6
assert abs(supercell_energy(response_iso, [0.8, 0.9, 0.7])
           / E_fixed - 1) < 1e-6
E_image = P**2 / (2 * M * V)
image_sum = 0.5 * (supercell_energy(response_iso, [0, 0, 0])
                   - infinite_energy(isotropic, [1, 0, 0], 0.0, CORE))
assert abs(image_sum / E_image - 1) < 1e-6

# ---------- relaxation of the cell by direct minimisation ----------
normal_stiffness = lam * np.ones((3, 3)) + 2 * mu * np.eye(3)


def relax_cell(strength):
    load = strength * np.ones(3)
    e = np.linalg.solve(V * normal_stiffness, load)
    return V / 2 * e @ normal_stiffness @ e - load @ e, e.sum() * V


E_one, relaxation_volume = relax_cell(P)
E_two, _ = relax_cell(2 * P)
E_relaxed = P**2 / V * (1 / M - 1 / K)
assert abs(relaxation_volume / (P / K) - 1) < 1e-10
assert abs((cell_iso[0] + E_two - 2 * E_one) / E_relaxed - 1) < 1e-5

# ---------- first-order effect of a local stiffness change ----------
rng = np.random.default_rng(4)
root = rng.normal(size=(8, 8))
stiff = root @ root.T + 8 * np.eye(8)
change = rng.normal(size=(8, 8))
change = change + change.T
push = rng.normal(size=8)


def minimum_energy(t):
    matrix = stiff + t * change
    v = np.linalg.solve(matrix, push)
    return 0.5 * v @ matrix @ v - push @ v


slope = (minimum_energy(1e-4) - minimum_energy(-1e-4)) / 2e-4
rest = np.linalg.solve(stiff, push)
assert np.isclose(slope, 0.5 * rest @ change @ rest, rtol=1e-5, atol=1e-9)

strain_square = 6 * A**2 / DIST**6
E_soft = 2 * SOFTENING * mu * ATOM_VOLUME * strain_square
E_anharmonic = P * strain_square
E_coulomb = const.e / (4 * np.pi * const.epsilon_0 * PERMITTIVITY
                       * DIST * 1e-9)
kT = const.k * TEMPERATURE / const.e


# ---------- output ----------
def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


for name, value in zip(("C11", "C12", "C44"), C_GPA):
    show(f"input {name} (rough, silicon)", value, "GPa")
show("one GPa", GPA, "eV/nm^3", ".5g")
show("input dipole strength P", P, "eV")
show("input separation", DIST, "nm")
show("input Gaussian core width s", CORE, "nm")
show("input supercell edge", EDGE, "nm")
show("input atomic volume (rough)", ATOM_VOLUME, "nm^3")
show("input relative permittivity (rough)", PERMITTIVITY, "")
show("bulk modulus K", K, "eV/nm^3")
show("Voigt shear modulus mu", mu, "eV/nm^3")
show("M = K + 4 mu/3", M, "eV/nm^3")
show("anisotropy ratio 2 C44/(C11-C12)",
     2 * cubic[2] / (cubic[0] - cubic[1]), "")
show("field strength A", A, "nm^3")
show("relaxation volume P/K", P / K, "nm^3")
show("radial strain at the separation", -2 * A / DIST**3, "")
show("energy scale P^2/(M r^3)", 1e3 * scale, "meV")
show("cross strain energy, positive part", 1e3 * plus_far, "meV")
show("cross strain energy, negative part", 1e3 * minus_far, "meV")
show("cross strain energy, net by quadrature", 1e3 * net_far, "meV", ".1e")
show("Gaussian overlap energy at the separation",
     -1e3 * P**2 / M * overlap(DIST), "meV", ".2e")
show("close separation", CLOSE, "nm")
show("overlap energy at close separation", 1e3 * E_close, "meV")
show("supercell volume", V, "nm^3")
show("fixed cell, pair energy P^2/(M V)", 1e3 * E_fixed, "meV")
show("fixed cell, image energy of one defect", 1e3 * E_image, "meV")
show("relaxed cell, pair energy", 1e3 * E_relaxed, "meV")
for ax, e_i, e_c in zip(AXES, cell_iso, cell_cub):
    tag = "".join(map(str, ax))
    show(f"fixed cell, half-edge shift {tag}, isotropic", 1e3 * e_i, "meV")
    show(f"fixed cell, half-edge shift {tag}, cubic", 1e3 * e_c, "meV")
for ax, value in zip(AXES, E_aniso):
    tag = "".join(map(str, ax))
    show(f"neglected: cubic anisotropy along {tag}", 1e3 * value, "meV")
show("axial fraction of one dipole", AXIAL, "")
show("neglected: axial dipole part", 1e3 * E_axial, "meV")
show("relative shear stiffness change", SOFTENING, "")
show("neglected: stiffness change, both defects", 1e3 * E_soft, "meV", ".2g")
show("neglected: anharmonic size P eps:eps", 1e3 * E_anharmonic, "meV", ".1g")
show("neglected: Coulomb size, unit charges", 1e3 * E_coulomb, "meV", ".3g")
show("temperature", TEMPERATURE, "K")
show("thermal energy kT", 1e3 * kT, "meV")
print("verified")
```

Running it gives:

```
input C11 (rough, silicon): 170 GPa
input C12 (rough, silicon): 64 GPa
input C44 (rough, silicon): 80 GPa
one GPa: 6.2415 eV/nm^3
input dipole strength P: 5 eV
input separation: 1 nm
input Gaussian core width s: 0.1 nm
input supercell edge: 2 nm
input atomic volume (rough): 0.02 nm^3
input relative permittivity (rough): 12
bulk modulus K: 620 eV/nm^3
Voigt shear modulus mu: 431.9 eV/nm^3
M = K + 4 mu/3: 1196 eV/nm^3
anisotropy ratio 2 C44/(C11-C12): 1.509
field strength A: 0.0003327 nm^3
relaxation volume P/K: 0.008065 nm^3
radial strain at the separation: -0.0006654
energy scale P^2/(M r^3): 20.91 meV
cross strain energy, positive part: 4.381 meV
cross strain energy, negative part: -4.381 meV
cross strain energy, net by quadrature: 6.5e-09 meV
Gaussian overlap energy at the separation: -6.52e-09 meV
close separation: 0.3 nm
overlap energy at close separation: -49.46 meV
supercell volume: 8 nm^3
fixed cell, pair energy P^2/(M V): 2.613 meV
fixed cell, image energy of one defect: 1.307 meV
relaxed cell, pair energy: -2.427 meV
fixed cell, half-edge shift 100, isotropic: 2.613 meV
fixed cell, half-edge shift 100, cubic: 0.2013 meV
fixed cell, half-edge shift 110, isotropic: 2.613 meV
fixed cell, half-edge shift 110, cubic: 3.279 meV
fixed cell, half-edge shift 111, isotropic: 2.613 meV
fixed cell, half-edge shift 111, cubic: 4.171 meV
neglected: cubic anisotropy along 100: -1.227 meV
neglected: cubic anisotropy along 110: 0.5211 meV
neglected: cubic anisotropy along 111: 1.203 meV
axial fraction of one dipole: 0.1
neglected: axial dipole part: 0.4991 meV
relative shear stiffness change: -0.5
neglected: stiffness change, both defects: -0.0057 meV
neglected: anharmonic size P eps:eps: 0.003 meV
neglected: Coulomb size, unit charges: 120 meV
temperature: 300 K
thermal energy kT: 25.85 meV
verified
```
